\section*{Vibrational surface entropy of fcc crystals, in six problems}

\textbf{Lecturer:} We cut an fcc crystal and ask how the vibrations change its surface energy. First the conventions. A surface cell is the primitive cell of the surface net, so it holds one atom of each layer. A surface excess is the value for the cut crystal minus the value for the same number of bulk atoms, per surface cell. Subscript $b$ means bulk, subscript $s$ means surface, and $k_B$ is Boltzmann's constant. All vibrations are harmonic.

\subsection*{Problem 1: one softened vibration}

\textbf{Lecturer:} An oscillator has frequency $\omega_b$ in the bulk and $\omega_s$ at the surface. Find the change of its free energy and of its entropy at high temperature.

\textbf{Student:} I sum the levels $\hbar\omega(n+1/2)$. With $x=\hbar\omega/k_BT$ the partition function is a geometric series:
\begin{equation}
Z=\sum_{n=0}^{\infty}e^{-x(n+1/2)}=\frac{1}{2\sinh(x/2)},\qquad F=k_BT\ln\left[2\sinh(x/2)\right].
\end{equation}

\textbf{Lecturer:} Now expand for small $x$:
\begin{equation}
F=k_BT\left[\ln x+\frac{x^2}{24}+O(x^4)\right].
\end{equation}
In the difference between surface and bulk, the temperature inside $\ln x$ cancels. To leading order
\begin{equation}
f=k_BT\ln\frac{\omega_s}{\omega_b},\qquad S=-\frac{\partial f}{\partial T}=k_B\ln\frac{\omega_b}{\omega_s}.
\end{equation}

\textbf{Student:} I object. The zero-point energy $\hbar\omega/2$ also drops when the oscillator softens. Where is it?

\textbf{Lecturer:} It is inside $F$. Split the free energy into $\hbar\omega/2+k_BT\ln(1-e^{-x})$. The logarithm expands as $\ln x-x/2+x^2/24+\dots$, and its term $-x/2$ cancels the zero-point energy.

\textbf{Student:} Then is $f$ a gain in energy or in entropy?

\textbf{Lecturer:} In entropy. To this order the excess energy is $f+TS=0$, as equipartition demands: both oscillators hold $k_BT$. The softer one spreads over more states.

\subsection*{Problem 2: from frequencies to Debye temperatures}

\textbf{Lecturer:} An atom of mass $M$ vibrates along three principal directions $i$. Define a surface Debye temperature for each direction through the mean-square displacement, and write the vibrational free energy with it.

\textbf{Student:} For a single frequency, equipartition gives $\langle u_i^2\rangle=k_BT/(M\omega_i^2)$. But a Debye solid has a whole spectrum.

\textbf{Lecturer:} So average over it. Per direction the normalised Debye density is $3\omega^2/\omega_D^3$ up to $\omega_D=k_B\theta/\hbar$. Hence
\begin{equation}
\langle u^2\rangle=\int_0^{\omega_D}\frac{3\omega^2}{\omega_D^3}\,\frac{k_BT}{M\omega^2}\,d\omega=\frac{3k_BT}{M\omega_D^2}=\frac{3\hbar^2T}{Mk_B\theta^2}.
\end{equation}
We define $\theta_i$ as the temperature that makes this formula return the displacement $\langle u_i^2\rangle$ of the surface atom. Equating the two displacements gives
\begin{equation}
\hbar\omega_i=\frac{k_B\theta_i}{\sqrt3},\qquad \frac{\theta_i}{\theta_b}=\frac{\omega_i}{\omega_b}.
\end{equation}
The free energy of one atom, relative to a bulk atom, becomes
\begin{equation}
f_{\mathrm{vib}}=k_BT\sum_{i=1}^{3}\ln\frac{\omega_i}{\omega_b}=3k_BT\ln\frac{\theta_s}{\theta_b},\qquad \theta_s=(\theta_1\theta_2\theta_3)^{1/3}.
\end{equation}

\textbf{Student:} You matched the displacement and then used the result for a free energy. Would the Debye spectrum give the same logarithm?

\textbf{Lecturer:} Check it. The classical free energy per direction is
\begin{equation}
k_BT\int_0^{\omega_D}\frac{3\omega^2}{\omega_D^3}\ln\frac{\hbar\omega}{k_BT}\,d\omega=k_BT\left[\ln\frac{\theta}{T}-\frac13\right].
\end{equation}
If surface and bulk both have a Debye spectrum, with different cutoffs, the constant $1/3$ drops out of the difference and $k_BT\ln(\theta_i/\theta_b)$ remains.

\subsection*{Problem 3: the (111) surface}

\textbf{Lecturer:} Now we need the frequencies. Join nearest neighbours by springs of constant $\kappa$ that are unstrained at rest. In the Einstein model one atom moves while its neighbours stay fixed. The cut removes springs and leaves the other atoms at their bulk positions. Find the force constants and the entropy for fcc(111).

\textbf{Student:} If the atom moves by $\mathbf u$, a spring along the unit vector $\mathbf n_j$ changes its length by $|\mathbf n_j\cdot\mathbf u|$ to first order. So
\begin{equation}
U=\frac12\,\mathbf u^{T}\mathbf K\,\mathbf u,\qquad \mathbf K=\kappa\sum_j\mathbf n_j\mathbf n_j^{T}.
\end{equation}

\textbf{Lecturer:} Each $\mathbf n_j$ has unit length, so the trace of $\mathbf K/\kappa$ is the number of neighbours. In the bulk that is 12, and cubic symmetry shares it equally: $\mathbf K_b=4\kappa\,\mathbf 1$.

\textbf{Student:} A (111) surface atom keeps 9 of 12 neighbours. Why not multiply every force constant by $3/4$?

\textbf{Lecturer:} Because the three lost springs all lean towards the normal. Six neighbours lie in the plane, three above and three below. For the last six the squared cosine with the normal is
\begin{equation}
\left[\frac{(1,1,0)}{\sqrt2}\cdot\frac{(1,1,1)}{\sqrt3}\right]^2=\frac23.
\end{equation}
The normal force constant is therefore $6\cdot\frac23\,\kappa=4\kappa$ in the bulk and $3\cdot\frac23\,\kappa=2\kappa$ at the surface. The remaining trace is $9-2=7$, and threefold symmetry divides it equally between the two parallel directions:
\begin{equation}
\frac{K_\perp}{K_b}=\frac12,\qquad \frac{K_\parallel}{K_b}=\frac78.
\end{equation}
Your $3/4$ is the mean of the three ratios.

\textbf{Student:} Frequencies go as square roots of force constants, so
\begin{equation}
\theta_\perp=\frac{\theta_b}{\sqrt2},\qquad \theta_\parallel=\sqrt{\frac78}\,\theta_b,
\end{equation}
\begin{equation}
S_{111}=\frac{k_B}{2}\left[\ln2+2\ln\frac87\right].
\end{equation}

\textbf{Lecturer:} That is 0.480 $k_B$ per surface atom. Springs from the second layer reach the neighbouring layers and no further, so a second-layer atom loses none. The top layer carries the whole excess.

\textbf{Student:} Could I take one Debye temperature $\theta_u$ from the total displacement instead of the geometric mean $\theta_s$?

\textbf{Lecturer:} The displacement averages $1/\theta_i^2$:
\begin{equation}
\frac{1}{\theta_u^2}=\frac13\sum_i\frac1{\theta_i^2}\ge\frac1{\theta_s^2}.
\end{equation}
The inequality is that of the arithmetic and geometric means. Hence $\theta_u\le\theta_s$, and $3k_B\ln(\theta_b/\theta_u)$ overstates the model's entropy whenever the directions differ. For (111) it would give 0.535 $k_B$.

\subsection*{Problem 4: the (110) surface}

\textbf{Lecturer:} Keep the same springs and expose (110). Find the force constants of every atom that loses a neighbour, and the excess entropy per surface cell.

\textbf{Student:} I take $x$ along $[1\bar10]$, $y$ along $[001]$ and $z$ along the outward normal $[110]$. In these axes the twelve unit vectors are
\begin{equation}
(\pm1,0,0),\qquad(0,0,\pm1),\qquad\left(\pm\frac12,\pm\frac1{\sqrt2},\pm\frac12\right),
\end{equation}
with all eight sign choices in the last group.

\textbf{Lecturer:} Let $d$ be the nearest-neighbour distance. The layers are $d/2$ apart, so the last group connects adjacent layers and $(0,0,\pm1)$ connects layers two steps apart. Which springs does the top atom keep?

\textbf{Student:} Two along $\pm x$, one along $-z$, and four of the slanted ones. Their contributions are
\begin{equation}
\frac{\mathbf K_1}{\kappa}=\mathrm{diag}(2,0,0)+\mathrm{diag}(0,0,1)+\mathrm{diag}(1,2,1)=\mathrm{diag}(3,2,2).
\end{equation}
The off-diagonal terms cancel among the four slanted springs, because $x$ and $y$ take both signs independently.

\textbf{Lecturer:} Good. The ratios to the bulk are $3/4$, $1/2$ and $1/2$. On this face the motion along $y$, across the close-packed rows, is as soft as the motion along the normal.

\textbf{Student:} Then I sum three logarithms and finish, as for (111).

\textbf{Lecturer:} Look at the springs that span two layers. What sat directly above a second-layer atom?

\textbf{Student:} A neighbour at $+z$, one layer above the present top layer. It is gone, so the second layer has
\begin{equation}
\frac{\mathbf K_2}{\kappa}=\mathrm{diag}(4,4,3).
\end{equation}
And the third layer?

\textbf{Lecturer:} Its neighbour at $+z$ is a top-layer atom, which is still there. Layers from the third downwards are complete. Each direction contributes $\frac12k_B\ln(K_b/K_i)$, so
\begin{equation}
S_{110}=\frac{k_B}{2}\left[\ln\frac43+2\ln2+\ln\frac43\right]=k_B\ln\frac83.
\end{equation}
The first three logarithms belong to the top layer and the last $\ln(4/3)$ to the second. The sum is 0.981 $k_B$ per surface cell.

\textbf{Student:} How much would I have lost by stopping at the top layer?

\textbf{Lecturer:} The second layer holds 14.7 percent of the excess. The formula $3k_BT\ln(\theta_s/\theta_b)$ holds for each atom, and on (110) it has to be added over two layers.

\subsection*{Problem 5: the slope of the surface energy}

\textbf{Lecturer:} Let the static energy $e_0$ per surface cell, the cell area $A$ and the force constants be independent of temperature. Find $d\gamma/dT$ for both faces, and the first quantum correction for (110).

\textbf{Student:} The surface free energy per area is $\gamma=(e_0+f_{\mathrm{vib}})/A$, where $f_{\mathrm{vib}}$ is now summed over the layers. Therefore
\begin{equation}
\frac{d\gamma}{dT}=\frac1A\,\frac{\partial f_{\mathrm{vib}}}{\partial T}=-\frac SA.
\end{equation}

\textbf{Lecturer:} For the areas, divide the volume per atom, $d^3/\sqrt2$, by the layer spacing. The spacing is $d/2$ for (110) and $\sqrt{2/3}\,d$ for (111):
\begin{equation}
A_{110}=\sqrt2\,d^2,\qquad A_{111}=\frac{\sqrt3}{2}\,d^2.
\end{equation}

\textbf{Student:} The (110) cell has more entropy, but it is also larger. Perhaps the area wins.

\textbf{Lecturer:} Compare the quotients, in which $d$ cancels:
\begin{equation}
\frac{S_{110}/A_{110}}{S_{111}/A_{111}}=\frac{\sqrt3\,\ln(8/3)}{\sqrt2\,\left[\ln2+2\ln(8/7)\right]}.
\end{equation}
This is 1.25, which exceeds one. In the model $\gamma_{110}$ falls faster on heating, so the difference $\gamma_{110}-\gamma_{111}$ decreases.

\textbf{Student:} All this used the high-temperature limit. How high is high?

\textbf{Lecturer:} Take the next term of Problem 1. It adds $(\hbar^2/24k_BT)(\omega_i^2-\omega_b^2)$ to $f$ for each direction, and its negative temperature derivative adds
\begin{equation}
\Delta S=\frac{k_B}{24}\left(\frac{\hbar\omega_b}{k_BT}\right)^2\sum_i\left(\frac{K_i}{K_b}-1\right).
\end{equation}
The sum counts lost springs. The top atom lost five and the second-layer atom one, so the trace fell by 6 in units of $\kappa$, and the sum is $-6/4=-3/2$. With $\hbar\omega_b=k_B\theta_b/\sqrt3$ from Problem 2,
\begin{equation}
S_{110}(T)=k_B\left[\ln\frac83-\frac1{48}\left(\frac{\theta_b}{T}\right)^2+O\!\left(\frac{\theta_b^4}{T^4}\right)\right].
\end{equation}

\textbf{Student:} So at $T=\theta_b$ the correction term is $k_B/48$.

\textbf{Lecturer:} Yes, 2.1 percent of the leading term, and it shrinks as $1/T^2$ above that.

\subsection*{Problem 6: a lead contact layer with a (110) face}

\textbf{Lecturer:} A contact layer of lead exposes a (110) face and is heated from 300 K to 400 K. We take the face to be below surface melting throughout: every atom vibrates about its site in the cut crystal. The compiled bulk Debye temperature is 105 K (listed by Wikipedia, temperature not stated), and the atomic mass is 207.2 amu. For the area we assume a nearest-neighbour distance $d=$ 0.35 nm. Find the surface Debye temperatures, the displacements and the change of $\gamma$.

\textbf{Student:} Both temperatures lie above $\theta_b$. For the top atom
\begin{equation}
\theta_y=\theta_z=\frac{\theta_b}{\sqrt2},\qquad \theta_x=\frac{\sqrt3}{2}\,\theta_b.
\end{equation}
That gives 74.2 K along $y$ and $z$, and 90.9 K along the close-packed rows. Which one is \emph{the} surface Debye temperature?

\textbf{Lecturer:} Name the purpose. For displacements you keep the direction. For the entropy you use the geometric mean of each layer:
\begin{equation}
\theta_{s1}=\left(\frac3{16}\right)^{1/6}\theta_b,\qquad \theta_{s2}=\left(\frac34\right)^{1/6}\theta_b.
\end{equation}
These are 79.4 K and 100 K.

\textbf{Student:} Then the excess entropy is
\begin{equation}
S_{110}=3k_B\left[\ln\frac{\theta_b}{\theta_{s1}}+\ln\frac{\theta_b}{\theta_{s2}}\right]=k_B\ln\frac83,
\end{equation}
and $\theta_b$ cancels. Why did we need the value for lead?

\textbf{Lecturer:} For the displacements and for the size of the quantum term. At 400 K the formula of Problem 2 gives a root-mean-square displacement of 0.0160 nm per direction in the bulk. Along the surface normal the top atom has $\sqrt2$ times as much, 0.0226 nm. At 300 K, the lower end of the range, the quantum term takes off 0.26 percent of the leading entropy. We may therefore keep the leading term here.

\textbf{Student:} Now the slope. With the assumed $d$ the cell area is 0.173 nm$^2$, and
\begin{equation}
\frac{d\gamma}{dT}=-\frac{k_B\ln(8/3)}{\sqrt2\,d^2}.
\end{equation}
Its magnitude is 0.488 meV\,nm$^{-2}$\,K$^{-1}$.

\textbf{Lecturer:} Over the heating interval the surface energy falls by
\begin{equation}
\gamma(T_1)-\gamma(T_2)=\frac{k_B\ln(8/3)}{\sqrt2\,d^2}\,(T_2-T_1),
\end{equation}
which is 48.8 meV\,nm$^{-2}$.

\textbf{Student:} Is that a property of lead?

\textbf{Lecturer:} It is a property of the model: nearest-neighbour springs, Einstein vibrations, fixed geometry and the assumed $d$. A different $d$ rescales the slope as $1/d^2$ and leaves the entropy per surface cell at $k_B\ln(8/3)$.